\section*{Piezoelectric polarization of biaxially strained zinc-blende films on (111) and (001)}

A GaAs film 10 nm thick, stretched in its plane by 0.5\%, carries a polarization of roughly 0.1 to 0.2 $\mu$C/cm$^2$ along its normal if it is grown along $[111]$, and none if it is grown along $[001]$. The material and the in-plane strain are the same in both cases. In the first film the polarization, if no free charge screens it, tilts the bands by roughly 0.1 to 0.2 eV from one face to the other. The difference comes from the kind of strain that the cubic axes see: stretching a $(111)$ plane shears the cubic cell, while stretching a $(001)$ plane changes only the lengths of its edges.

Let $s_{ij}$ be the strain tensor referred to the cubic axes $x,y,z$, so that the engineering shear is $2s_{yz}$. Let $\mathbf P$ be the bulk polarization that strain adds to that of the unstrained crystal, in the proper sense. A Berry-phase value also changes when the cell is deformed at fixed reduced coordinates of all charges. That change depends on the branch and is left out here; for the $(111)$ film below it is about 0.3 $\mu$C/cm$^2$ even on the smallest branch. To first order in strain and at zero macroscopic field,
\begin{equation}
P_i=\sum_{jk}e_{ijk}s_{jk},\qquad e_{ijk}=e_{ikj}.
\end{equation}
The zinc-blende crystal is unchanged by a half-turn about each cubic axis. The half-turn about $z$ reverses $x$ and $y$, so a component $e_{ijk}$ can survive only if $x$ and $y$ together occur an even number of times among its indices. The half-turn about $x$ demands the same of $y$ and $z$. The numbers of $x$, $y$ and $z$ indices therefore have the same parity, and since they add up to three, each must be odd. Each letter then occurs once. The threefold rotation about $[111]$ permutes the axes cyclically and makes $e_{xyz}=e_{yzx}=e_{zxy}$. With the symmetry in the last two indices, all six surviving components equal one constant, $e_{14}$. Two of them contribute to each component of $\mathbf P$:
\begin{equation}
P_x=2e_{14}s_{yz},\qquad P_y=2e_{14}s_{zx},\qquad P_z=2e_{14}s_{xy}.
\label{piezo}
\end{equation}
Diagonal strain gives no polarization at this order, whatever its size along each axis.

The sign of $e_{14}$ depends on which body diagonal is called $[111]$. Here $+[111]$ points from a cation to its nearest anion. The opposite choice reverses the sign of $e_{14}$, but not the physical direction of $\mathbf P$.

A simple model shows what the shear does to the atoms. Put a cation at the origin and four anions at $\mathbf b=(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, in units of a quarter of the cubic edge. A uniform strain changes each bond to $\mathbf b+s\mathbf b$. The anion sublattice may also shift by $\mathbf u$. If only bond stretching costs energy, then to leading order the energy is proportional to $\sum_{\mathbf b}(\mathbf b\cdot s\mathbf b+\mathbf b\cdot\mathbf u)^2$, and its minimum obeys
\begin{equation}
\sum_{\mathbf b}\mathbf b\,(\mathbf b\cdot s\mathbf b+\mathbf b\cdot\mathbf u)=0.
\end{equation}
For the four vectors, $\sum b_ib_j=4\delta_{ij}$, while $\sum b_xb_jb_k$ equals 4 when $j,k$ are $y,z$ in either order and vanishes otherwise. The $x$ component of the condition is thus $8s_{yz}+4u_x=0$, or $u_x=-2s_{yz}$. Shear displaces one sublattice against the other, here just far enough to keep all four bond lengths unchanged to first order; diagonal strain leaves the anion balanced between its neighbours. With positive cations and negative anions of fixed charge, this shift gives a positive $e_{14}$. The value for GaAs is negative, so fixed charges are not enough to describe it: the response of the electrons has to be included. The symmetry result (\ref{piezo}) does not depend on the model.

Now consider a film with unit normal $\mathbf n$, held coherently by a thick substrate at the same strain $s$ in every in-plane direction, with tension positive. Its top surface is free. The substrate fixes the in-plane lengths, but the film may change its thickness and, in general, may also lean sideways. For $[111]$ a lean would single out an in-plane direction, which the threefold axis forbids; for $[001]$ the fourfold axis of the cubic elastic tensor forbids it. If $s_\perp$ is the strain along the normal, both films have
\begin{equation}
s_{ij}=s\,(\delta_{ij}-n_in_j)+s_\perp n_in_j
=s\,\delta_{ij}+(s_\perp-s)\,n_in_j .
\label{strain}
\end{equation}
The first term is an equal stretch in all directions and gives no polarization. Only the difference $s_\perp-s$ can matter.

For $\mathbf n=(1,1,1)/\sqrt3$, every product $n_in_j$ is $1/3$. The three diagonal strains are equal, and so are the three shears:
\begin{equation}
d=\frac{2s+s_\perp}{3},\qquad q=\frac{s_\perp-s}{3}.
\label{dq}
\end{equation}
Equation (\ref{piezo}) gives $P_x=P_y=P_z=2e_{14}q$. A vector with three equal components lies along $[111]$, so there is no in-plane polarization. Its normal component is
\begin{equation}
P_n=\frac{P_x+P_y+P_z}{\sqrt3}=2\sqrt3\,e_{14}q
=\frac{2}{\sqrt3}\,e_{14}(s_\perp-s).
\label{pn}
\end{equation}

The free surface fixes $s_\perp$. In a cubic crystal at zero field the stresses are $\sigma_{xx}=C_{11}s_{xx}+C_{12}(s_{yy}+s_{zz})$ and $\sigma_{yz}=2C_{44}s_{yz}$, with the others found by permutation. Write $B=C_{11}+2C_{12}$. Each diagonal stress is then $Bd$ and each shear stress is $2C_{44}q$. The force per unit area on the surface has the $x$ component $(\sigma_{xx}+\sigma_{xy}+\sigma_{xz})/\sqrt3$, and the other two are equal to it. It vanishes when
\begin{equation}
Bd+4C_{44}q=0 .
\label{free}
\end{equation}
Inserting (\ref{dq}) and multiplying by three gives
\begin{equation}
B(2s+s_\perp)+4C_{44}(s_\perp-s)=0,
\end{equation}
and collecting the terms in $s_\perp$,
\begin{equation}
s_\perp=-2s\,\frac{B-2C_{44}}{B+4C_{44}} .
\end{equation}
Subtracting $s$ over the same denominator,
\begin{equation}
s_\perp-s=-s\,\frac{(2B-4C_{44})+(B+4C_{44})}{B+4C_{44}}
=-\frac{3Bs}{B+4C_{44}} .
\end{equation}
With (\ref{pn}) this yields the polarization of the $(111)$ film:
\begin{equation}
P_n=-2\sqrt3\,e_{14}\,s\,
\frac{C_{11}+2C_{12}}{C_{11}+2C_{12}+4C_{44}} .
\label{main}
\end{equation}

For $\mathbf n=(0,0,1)$, the only nonzero product $n_in_j$ is $n_zn_z$. The strain is diagonal, with entries $s,s,s_\perp$. All three shears in (\ref{piezo}) vanish, and
\begin{equation}
P_x=P_y=P_z=0 .
\end{equation}
The free surface requires $C_{11}s_\perp+2C_{12}s=0$, so $s_\perp=-2(C_{12}/C_{11})s$. This differs from the $(111)$ value, but the difference is not the reason for the zero: any $s_\perp$ would give it. Nor does the zero rest on small strain. A diagonal strain preserves the half-turns about all three cubic axes. The half-turn about $z$ forbids $P_x$ and $P_y$, and that about $x$ forbids $P_z$. Nonlinear terms therefore vanish as well, provided that the strained crystal keeps these symmetries.

A $(110)$ film shows that the absence of a normal component is a weaker property. With $\mathbf n=(1,1,0)/\sqrt2$ and the strain (\ref{strain}), the one shear is $s_{xy}=(s_\perp-s)/2$, so $P_z=e_{14}(s_\perp-s)$. This polarization lies in the film plane. The normal component is zero, yet the film is polarized, unlike the $(001)$ film.

Two limits of (\ref{main}) show the part played by elasticity. If $C_{44}$ is much smaller than $B$, the film keeps its volume, $s_\perp\to-2s$, and $P_n\to-2\sqrt3\,e_{14}s$. If $C_{44}$ is much larger than $B$, the crystal avoids shear by expanding equally in all directions, $s_\perp\to s$, and the polarization disappears. If instead the thickness were clamped, $s_\perp=0$, equation (\ref{pn}) would give $-(2/\sqrt3)e_{14}s$. The free surface multiplies this clamped value by $3B/(B+4C_{44})$.

To represent GaAs near room temperature, take the inputs $C_{11}=119$, $C_{12}=54$ and $C_{44}=60$ GPa, with $e_{14}=-16$ $\mu$C/cm$^2$. Where these or later material inputs have a third figure, it only fixes the arithmetic and is not offered as data for GaAs. Then $B=227$ GPa and $B+4C_{44}=467$ GPa. For $s=0.5\%$,
\begin{align}
s_\perp&=-2(0.5\%)\,\frac{227-120}{467}=-0.23\%,\\
q&=\frac{-0.23\%-0.50\%}{3}=-0.24\%,\\
P_n&=-2\sqrt3\,(-16)(0.005)\,\frac{227}{467}
=0.135\ \mu\mathrm{C/cm^2}.
\end{align}
The main result converts to $8.4\times10^{-5}$ $e$/\AA$^2$. The factor relative to a clamped thickness is $681/467=1.46$. On $(001)$ the film thins by 0.45\%, more than on $(111)$, and still has no shear.

The positive sign means that $\mathbf P$ points along $+[111]$. At an ideal surface facing that way, with three bonds holding each surface atom, the broken bond points outward along $+[111]$. That is the direction from cation to anion, so the surface atom is a cation, here Ga. Tension polarizes GaAs toward its Ga face and compression toward its As face. Growth along the opposite normal reverses $P_n$, because the same vector is projected on a reversed normal.

A uniform polarization leaves bound charge where it ends: $+P_n$ per unit area at the upper face and $-P_n$ at the lower. Dividing by the elementary charge gives $8.4\times10^{11}$ cm$^{-2}$. In Hartree atomic units, the normal displacement field in a film of relative permittivity $\kappa$ is $D_n=\kappa E_n+4\pi P_n$. If there is no free charge and the regions outside are unpolarized and free of field, continuity makes $D_n=0$ in the film, and
\begin{equation}
E_n=-\frac{4\pi P_n}{\kappa}.
\label{field}
\end{equation}
For $\kappa=12.9$ this is $-0.118$ MV/cm, directed from the positive upper face to the negative lower one. Over 10 nm an electron's potential energy changes by 0.118 eV, and it is lower at the upper face.

Equation (\ref{main}) was derived at zero field, whereas (\ref{field}) gives the film a field, which strains it in turn. The normal stress is the left side of (\ref{free}), in which $s_\perp$ has the coefficient $C'_{33}=(B+4C_{44})/3$. By (\ref{pn}), the normal polarization per unit normal strain is $e'_{33}=2e_{14}/\sqrt3$. The field adds $-e'_{33}E_n$ to the normal stress, so the surface stays free if $s_\perp$ changes by $e'_{33}E_n/C'_{33}$. Let $P_n^{(0)}$ be the zero-field value (\ref{main}). Then
\begin{equation}
P_n=P_n^{(0)}+\frac{e'^2_{33}}{C'_{33}}E_n
=P_n^{(0)}-KP_n,\qquad
K=\frac{4\pi e'^2_{33}}{\kappa C'_{33}},
\end{equation}
and $P_n=P_n^{(0)}/(1+K)$. Here $K=0.0019$, and the polarization falls by 0.19\%. The zero-field formula is adequate for this film even though its field is not zero.

Nonlinear piezoelectricity is a larger omission. With engineering strains $h_1,h_2,h_3$ along the axes and shears $h_4=2s_{yz}$, $h_5=2s_{zx}$, $h_6=2s_{xy}$, the second-order part of $P_x$ is
\begin{equation}
P_x^{(2)}=B_{114}h_1h_4+B_{124}h_4(h_2+h_3)+B_{156}h_5h_6 .
\end{equation}
On $(111)$ the first three strains equal $d$ and the shears equal $2q$. Dividing by the linear term $2e_{14}q$ leaves
\begin{equation}
\frac{P_n^{(2)}}{P_n}=\frac{(B_{114}+2B_{124})\,d+2B_{156}\,q}{e_{14}} .
\end{equation}
Rough coefficients are $B_{114}=-40$, $B_{124}=-380$ and $B_{156}=-70$ $\mu$C/cm$^2$. With $d=(1.00\%-0.23\%)/3=0.26\%$, the polarization rises by 11\% of its linear value. Both $d$ and $q$ change sign with $s$, so under 0.5\% compression the same terms reduce its magnitude by 11\%. These coefficients are calculated values; divided by the calculated $e_{14}$ quoted below instead of the measured one, they give 7\%. The correction relative to the linear term grows in proportion to strain, so that it is already 15 to 21\% at a strain of 1\% and about half of the linear term at 3\%.

The constant $e_{14}$ is itself less certain than this. The value used is typical of measurement; calculations give roughly $-23$ $\mu$C/cm$^2$, which would raise $P_n$ by 44\%. The example therefore supports a polarization of roughly one to two tenths of a $\mu$C/cm$^2$, and no finer figure; further digits given here only record the arithmetic.

The film must also remain coherent. If dislocations remove a fraction $r$ of the strain uniformly, the linear polarization falls by the same fraction. To estimate when this can begin, take an in-plane direction $\mathbf m$. The stress along it is the diagonal stress minus the shear stress, $Bd-2C_{44}q$, because the components of $\mathbf m$ add up to zero. By (\ref{free}) this equals $-6C_{44}q=Ms$, with
\begin{equation}
M=\frac{6C_{44}B}{B+4C_{44}}=175\ \mathrm{GPa}.
\end{equation}
A dislocation at the lower interface, with Burgers length $b$ and useful in-plane part $b_e$, releases work $Msb_eh$ per unit length in a film of thickness $h$. For slip by half a face diagonal, $\tfrac12a[101]$, on an inclined $\{111\}$ plane, the line runs along $[1\bar10]$ and the useful part lies along $[11\bar2]$. With $a=0.565$ nm, this gives $b=a/\sqrt2=0.400$ nm and $b_e=a/(2\sqrt6)=0.115$ nm. The cost is estimated from a screw dislocation, whose shear at distance $\rho$ is $b/(2\pi\rho)$:
\begin{equation}
\int_b^h\frac G2\left(\frac{b}{2\pi\rho}\right)^2 2\pi\rho\,d\rho
=\frac{Gb^2}{4\pi}\ln\frac hb .
\end{equation}
For shear on a $\{111\}$ plane $G=(C_{11}-C_{12}+C_{44})/3=42$ GPa. Work and cost balance at $h\approx21$ nm. The core and the mixed character of the line are treated crudely. The line makes 60 degrees with its Burgers vector, and its anisotropic energy factor, about 58 GPa in place of $G$, moves the balance to about 32 nm; replacing $h/b$ in the logarithm by anything from $h/2b$ to $8h/b$ spreads it from 25 to 50 nm. These figures hold only for dislocations that glide in on an inclined plane, and they are not a safe limit. A Burgers vector $\tfrac12a[10\bar1]$ lying in the interface has $b_e=0.346$ nm, and the same balance with 58 GPa then falls at about 7 nm. Such a dislocation cannot glide in on the inclined plane, but it may form by other routes, so coherence of the 10 nm film is an assumption that depends on growth kinetics.

The field (\ref{field}) was found on the assumption that there is no free charge. Carriers from doped neighbouring layers can screen the bound charge and, if they do so completely, bring the field from 0.118 MV/cm to zero, while $P_n$ itself changes by only 0.19\%. A real free GaAs surface also carries states in the gap. If they can exchange charge with a conducting substrate, a density of $10^{13}$ cm$^{-2}$eV$^{-1}$ lowers the drop from 0.118 eV to about 0.05 eV, so the full field needs clean, undoped interfaces. It also needs neighbours that stay free of field: in a periodic or short-circuited stack with unstrained barriers of thickness $L$ and the same permittivity, the film keeps only the fraction $L/(L+h)$, one half for equal layers. Background doping of $10^{15}$ cm$^{-3}$ within the film supplies just 0.12\% of the bound density. Thick $n$-type neighbours at that doping, sharing one Fermi level and with no band offset, screen about 3\% of it at room temperature, and about 10\% at $10^{16}$ cm$^{-3}$. The unscreened field is about 0.3 of a rough avalanche field of 0.4 MV/cm, but that value refers to thick layers; across 10 nm a carrier gains far too little energy to ionize. The energy drop is 8\% of the unstrained gap of about 1.4 eV, too small to bring valence states at one face level with conduction states at the other, so interband tunnelling across the film is closed without an added bias. A 2 degree miscut toward $[11\bar2]$ lowers $P_n$ by 0.5\%. An expansion mismatch of $10^{-6}$ K$^{-1}$ over 100 K changes the strain by 2\% of its value, and the linear polarization with it. Both of these changes in $P_n$ are small beside the uncertainty in $e_{14}$. The miscut also adds an in-plane component of about 9\% of $P_n$. The same miscut of a $(001)$ film toward $[110]$ lifts its zero, giving about 4\% of the $(111)$ value in the plane and 0.2\% along the normal.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GaAs film; material constants are rough typical values
C11, C12, C44: 119, 54, 60 GPa
e14: -16 uC/cm2
relative permittivity: 12.9 (dimensionless)
chosen in-plane strain: 0.50 %
chosen thickness: 10 nm
[111] normal strain: -0.23 %
[111] tensor shear s_yz: -0.24 %
[001] normal strain: -0.45 %
[001] largest shear: 0.00 %
[111] P_n: 0.1347 uC/cm2
[111] P_n converted: 8.408e-05 e/angstrom^2
[001] magnitude of P: 0.0000 uC/cm2
[111] bound sheet density: 8.41e+11 cm^-2
[111] field E_n at D_n=0: -0.1179 MV/cm
[111] potential-energy drop: 0.1179 eV
Neglected effects (changes relative to P_n on [111])
rough B114, B124, B156: -40, -380, -70 uC/cm2
second-order piezoelectric change: 10.72 %
rough calculated e14: -23 uC/cm2
change if calculated e14 is used: 43.75 %
field back-action constant K: 0.00192 (dimensionless)
change from field back-action: -0.19 %
change from 2 degree miscut: -0.49 %
rough expansion mismatch: 1e-06 1/K over 100 K
size of thermal strain change: 2.00 %
rough background doping: 1e+15 cm^-3
background sheet density: 1.0e+09 cm^-2
background / bound sheet density: 0.12 %
rough breakdown field: 0.4 MV/cm
field / breakdown field: 0.295 (dimensionless)
rough band gap: 1.42 eV
drop / band gap: 0.083 (dimensionless)
rough lattice constant: 0.565 nm
Burgers length, useful edge part: 0.400, 0.115 nm
biaxial modulus M, shear modulus G: 175.0, 41.7 GPa
rough critical thickness: 21 nm
\end{verbatim}
